# Double-barrier resonance: Breit-Wigner transmission from reflections and from decay, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: summing the reflections

### What dimensions and symmetry fix

An electron of energy $E$ meets two barriers with a well between them. Suppose that the well holds one level near $E$, at energy $E_n$, and that an electron placed in this level escapes through the left barrier with probability $\Gamma_L/\hbar$ per unit time and through the right one with probability $\Gamma_R/\hbar$. The quantities $\Gamma_L$ and $\Gamma_R$ are energies, called partial widths. Assume that near the level no other energy matters. The transmission probability $T$ is a pure number, so it can then depend on the three energies $E-E_n$, $\Gamma_L$ and $\Gamma_R$ through their ratios alone.

Two physical inputs narrow the choice. A transmitted electron must enter through one barrier and leave through the other, which suggests a factor $\Gamma_L\Gamma_R$. What limits the amplitude stored in the well is the total loss, $\Gamma=\Gamma_L+\Gamma_R$, whichever side it goes to. These inputs suggest the following form, but do not prove it, since $g$ could in principle also depend on $\Gamma_L/\Gamma_R$:

$$
T=\frac{\Gamma_L\Gamma_R}{\Gamma^2}\,g\!\left(\frac{E-E_n}{\Gamma}\right),
$$

where $g$ is a dimensionless function. The form is unchanged when left and right are exchanged, as it must be if transmission is equally probable in both directions; this equality is shown below. At resonance $T=g(0)\,\Gamma_L\Gamma_R/\Gamma^2$. The ratio $\Gamma_L\Gamma_R/\Gamma^2$ is largest, and equal to $1/4$, when $\Gamma_L=\Gamma_R$. Since $T$ cannot exceed one, $g(0)\le 4$. The argument does not say that $g(0)$ equals 4, nor what $g$ is, nor how the widths follow from the barriers. Those are the tasks of the derivations.

### The model and a single barrier

The electron has mass $m$ everywhere, moves in one dimension and keeps its phase coherence. The well has width $w$ and a flat floor, which is the zero of energy. The barriers are rectangular, $E$ lies below both their tops, and both leads carry running waves at this energy. Interactions between electrons are left out.

Consider one barrier of height $V$ occupying $0<x<d$. The wave number is $k_1$ on the side of incidence and $k_2$ on the far side. Inside, $\psi''=\kappa^2\psi$ with $\kappa=\sqrt{2m(V-E)}/\hbar$. Outside,

$$
\psi=e^{ik_1x}+r\,e^{-ik_1x}\ \ (x<0),\qquad \psi=\tau\,e^{ik_2(x-d)}\ \ (x>d).
$$

Since the mass is the same everywhere, $\psi$ and $\psi'$ are continuous. At the far face $\psi(d)=\tau$ and $\psi'(d)=ik_2\tau$. The solution inside with these values is

$$
\psi(x)=\psi(d)\cosh\kappa(d-x)-\frac{\psi'(d)}{\kappa}\sinh\kappa(d-x).
$$

Write $c=\cosh\kappa d$ and $s=\sinh\kappa d$. At the near face,

$$
\psi(0)=\tau\left(c-\frac{ik_2}{\kappa}s\right),\qquad
\psi'(0)=\tau\left(ik_2c-\kappa s\right).
$$

The outer wave gives $1+r=\psi(0)$ and $1-r=\psi'(0)/(ik_1)$. Adding these, and using $-\kappa/(ik_1)=i\kappa/k_1$,

$$
2=\tau\left[\left(1+\frac{k_2}{k_1}\right)c+i\left(\frac{\kappa}{k_1}-\frac{k_2}{\kappa}\right)s\right]=\frac{\tau D}{k_1},
$$

$$
D=(k_1+k_2)\,c+i\left(\kappa-\frac{k_1k_2}{\kappa}\right)s .
$$

Hence $\tau=2k_1/D$. Subtracting instead of adding gives

$$
r=\frac{(k_1-k_2)\,c-i\left(\kappa+k_1k_2/\kappa\right)s}{D}.
$$

Probability current is proportional to wave number times squared amplitude. The amplitude whose square is the transmission probability is therefore

$$
t=\tau\sqrt{\frac{k_2}{k_1}}=\frac{2\sqrt{k_1k_2}}{D}.
$$

It does not change when $k_1$ and $k_2$ are exchanged, so a barrier transmits equally from both sides, in phase as well as in size. Current is conserved: the squared modulus of $D$ minus that of the numerator of $r$ is

$$
c^2\left[(k_1+k_2)^2-(k_1-k_2)^2\right]+s^2\left[\left(\kappa-\tfrac{k_1k_2}{\kappa}\right)^2-\left(\kappa+\tfrac{k_1k_2}{\kappa}\right)^2\right]
=4k_1k_2(c^2-s^2)=4k_1k_2 ,
$$

and division by $|D|^2$ gives $1-|r|^2=|t|^2$.

### The sum over round trips

Let $t_L,t_R$ be the transmission amplitudes of the two barriers and $r_L,r_R$ their reflection amplitudes for waves arriving from inside the well. Phases are counted from the barrier faces, so crossing the well contributes a separate factor $e^{ikw}$, where $k=\sqrt{2mE}/\hbar$.

A wave of unit current arrives from the left. The part that goes straight through has amplitude $t_Le^{ikw}t_R$. Another part is reflected at the right barrier, crosses back, is reflected at the left barrier and crosses again before leaving. This round trip multiplies the amplitude by $r_Re^{ikw}r_Le^{ikw}$. Each further round trip brings the same factor, so

$$
t=t_Lt_Re^{ikw}\sum_{N=0}^{\infty}\left(r_Lr_Re^{2ikw}\right)^N
=\frac{t_Lt_Re^{ikw}}{1-r_Lr_Re^{2ikw}} .
$$

The series converges because each barrier transmits something, which makes $|r_Lr_R|<1$. The sum is also the stationary solution. If $A_+$ is the total right-moving amplitude just inside the left barrier, it consists of what enters and what returns, $A_+=t_L+r_Lr_Re^{2ikw}A_+$. Solving for $A_+$ and multiplying by $e^{ikw}t_R$ gives the same $t$. For incidence from the right the two transmissions occur in the opposite order and the loop factor is the same, so the whole device transmits equally in both directions.

### The exact probability and the condition for unity

Let $T_j=|t_j|^2$ for $j=L,R$, and let $a=|r_L|=\sqrt{1-T_L}$, $b=|r_R|=\sqrt{1-T_R}$. The phase gained in one round trip is

$$
\theta=2kw+\arg r_L+\arg r_R .
$$

The squared modulus of the denominator of $t$ is

$$
|1-ab\,e^{i\theta}|^2=1-2ab\cos\theta+a^2b^2=(1-ab)^2+4ab\sin^2\frac{\theta}{2},
$$

where $1-\cos\theta=2\sin^2(\theta/2)$ was used. Therefore

$$
T=\frac{T_LT_R}{(1-ab)^2+4ab\sin^2(\theta/2)} .
$$

To see how far this lies below one, write $T_LT_R=(1-a^2)(1-b^2)$ and note that

$$
(1-ab)^2-(1-a^2)(1-b^2)=a^2+b^2-2ab=(a-b)^2 .
$$

It follows that

$$
1-T=\frac{(a-b)^2+4ab\sin^2(\theta/2)}{(1-ab)^2+4ab\sin^2(\theta/2)} .
$$

Both terms in the numerator are non-negative. For energies below the barrier tops $a$ and $b$ are positive, because the numerator of $r$ has a non-zero imaginary part. Hence $T=1$ requires two things together: $\theta=2\pi n$ with integer $n$, and $a=b$, that is $T_L=T_R$ at that energy. This statement needs no approximation within the model. It concerns transmissions, not shapes.

### Near a resonance

Let $E_n$ be an energy where $\theta=2\pi n$, and let $\theta'=d\theta/dE$ be the slope there. Suppose now that both barriers are opaque, $T_L,T_R\ll1$. From $\sqrt{1-x}=1-x/2-x^2/8-\dots$,

$$
ab=1-\frac{T_L+T_R}{2}+\frac{T_LT_R}{4}-\frac{T_L^2+T_R^2}{8}+\dots
=1-\frac{T_L+T_R}{2}-\frac{(T_L-T_R)^2}{8}+\dots
$$

To leading order $1-ab=(T_L+T_R)/2$. Close to resonance $4\sin^2(\theta/2)\approx(\theta-2\pi n)^2\approx\theta'^2(E-E_n)^2$, and the factor $ab$ in front may be set to one. Thus

$$
T\approx\frac{T_LT_R}{\theta'^2(E-E_n)^2+(T_L+T_R)^2/4} .
$$

Dividing numerator and denominator by $\theta'^2$ and defining

$$
\Gamma_j=\frac{T_j(E_n)}{\theta'(E_n)},\qquad \Gamma=\Gamma_L+\Gamma_R ,
$$

gives the Breit-Wigner form

$$
T\approx\frac{\Gamma_L\Gamma_R}{(E-E_n)^2+(\Gamma/2)^2},\qquad
T_{\rm peak}\approx\frac{4\Gamma_L\Gamma_R}{(\Gamma_L+\Gamma_R)^2} .
$$

The value halves at $E-E_n=\pm\Gamma/2$, so $\Gamma$ is the full width at half maximum. The number left open at the start is $g(0)=4$.

The widths have the meaning given to them there. A wave packet returns when the phase $\theta(E)-Et/\hbar$ is stationary in $E$, which gives the round-trip time $t=\hbar\theta'$. On each trip the packet meets barrier $j$ once and escapes with probability $T_j$. The escape rate is $T_j/(\hbar\theta')=\Gamma_j/\hbar$.

The next term in $1-ab$ gives the error of the peak formula. On resonance

$$
\frac{T_LT_R}{(1-ab)^2}\approx\frac{4T_LT_R}{(T_L+T_R)^2}\left[1+\frac{(T_L-T_R)^2}{4(T_L+T_R)}\right]^{-2},
$$

so the true value lies below the Breit-Wigner peak by the fraction $(T_L-T_R)^2/[2(T_L+T_R)]$, to leading order. The error vanishes for matched barriers, where both values are one.

### A worked case

Take $m=0.07$ electron masses, barriers 300 meV high, a 5 nm well, a left barrier of 4 nm and a right barrier of 5 nm, with both leads at the level of the well floor. These are round model parameters. They resemble a GaAs well between AlGaAs barriers, but there the barrier mass is larger and $\psi'/m$ is the continuous quantity. A barrier mass of 0.092 electron masses moves the level to about 81 meV and lowers the two widths to 0.26 and 0.06 meV, less than half the values found below, so those values belong to the equal-mass model. Values called "full" below come from solving the wave equation in all five regions together, by matching $\psi$ and $\psi'$ at the four faces, without use of the single-barrier amplitudes.

The lowest resonance is at $E_n=87.10$ meV. There $T_L=0.02195$, $T_R=0.00632$ and $\theta'=0.03765$ per meV, so

$$
\Gamma_L=\frac{0.02195}{0.03765}=0.583\ {\rm meV},\qquad
\Gamma_R=\frac{0.00632}{0.03765}=0.168\ {\rm meV},
$$

and $\Gamma=0.751$ meV. The peak is

$$
\frac{4(0.5829)(0.1679)}{(0.7508)^2}=0.694 .
$$

The full solution gives 0.691. The predicted relative deficit is $(0.01562)^2/(2\times0.02827)=0.0043$, and the deficit found is 0.0044. With both barriers 2 nm thicker, prediction and finding are both $3.6\times10^{-4}$.

The full width at half maximum is 0.758 meV, about 0.9% above $\Gamma$. The exact formula accounts for this. With $T_L$ and $T_R$ held fixed, $T$ halves when $2\sqrt{ab}\,|\sin(\theta/2)|=1-ab$, so for small angles the width is $2(1-ab)/(\sqrt{ab}\,\theta')$. Relative to $\Gamma$ this is larger by

$$
\frac{(T_L-T_R)^2}{4(T_L+T_R)}+\frac{T_L+T_R}{4}=0.0022+0.0071=0.009 .
$$

The peak is built up slowly. At resonance all terms of the sum have the same phase, and stopping after $N$ round trips leaves the fraction $1-(ab)^{N+1}$ of the final amplitude. The direct path alone gives $T_LT_R=1.4\times10^{-4}$. Up to 50 round trips give 0.185, up to 100 give 0.403, and up to 400 give 0.687.

## Second derivation: a level that fills and empties

### Symbols and results carried over

The well has width $w$, wave number $k$ and electron speed $v=\hbar k/m$. Barrier $j=L,R$ has decay constant $\kappa_j$, transmission probability $T_j$ and inside reflection amplitude $r_j$, with $a=|r_L|$ and $b=|r_R|$. The round-trip phase is $\theta=2kw+\arg r_L+\arg r_R$, and $\theta'$ is its energy derivative at the resonance $E_n$. Summing reflections gave, for opaque barriers,

$$
T\approx\frac{\Gamma_L\Gamma_R}{(E-E_n)^2+(\Gamma/2)^2},\qquad \Gamma_j=\frac{T_j}{\theta'},\qquad \Gamma=\Gamma_L+\Gamma_R .
$$

The worked case has $\Gamma_L=0.583$ meV, $\Gamma_R=0.168$ meV and $E_n=87.10$ meV. The second derivation follows the level in time and does not add up paths.

### Equations for the stored amplitude

Let $A(t)$ be the amplitude of the level in the well, normalised so that $|A|^2$ is the probability of finding the electron there. Let $s_j^+$ and $s_j^-$ be the amplitudes of the waves arriving at barrier $j$ from its lead and leaving into that lead, normalised so that $|s_j^\pm|^2$ is a probability per unit time.

Three assumptions are made. One level alone takes part. The rate of change of $A$ and the leaving waves $s_j^-$ depend only on the present values of $A$ and $s_j^+$, with no memory. A wave that does not enter the level returns to its own lead, so there is no direct path across the device. Since the Schrödinger equation is linear, the equations must then be

$$
\frac{dA}{dt}=-\left(\frac{iE_n}{\hbar}+\frac{\gamma}{2}\right)A+\sum_j q_js_j^+,\qquad
s_j^-=c_js_j^++d_jA ,
$$

with constants $\gamma$, $q_j$, $c_j$ and $d_j$. The constant $q_j$ describes filling, $d_j$ describes leakage and $c_j$ describes prompt reflection.

### What conservation of probability requires

The stored probability changes by what arrives minus what leaves:

$$
\frac{d|A|^2}{dt}=\sum_j|s_j^+|^2-\sum_j|s_j^-|^2 .
$$

From the equation for $A$, the left side is

$$
2\,{\rm Re}\left(A^*\frac{dA}{dt}\right)=-\gamma|A|^2+2\,{\rm Re}\sum_jq_jA^*s_j^+ .
$$

The term in $E_n$ is imaginary and drops out. Inserting $s_j^-$ on the right side gives

$$
\sum_j\left(1-|c_j|^2\right)|s_j^+|^2-2\,{\rm Re}\sum_jd_j^*c_jA^*s_j^+-\sum_j|d_j|^2|A|^2 .
$$

At a given instant $A$ and the arriving amplitudes can be chosen freely, in size and phase, so the three kinds of term must agree separately:

$$
\gamma=\sum_j|d_j|^2,\qquad |c_j|=1,\qquad q_j=-d_j^*c_j .
$$

With nothing arriving, the current leaving through barrier $j$ is $|d_j|^2|A|^2$. By the definition of the partial width, $|d_j|^2=\Gamma_j/\hbar$, and hence $\gamma=\Gamma/\hbar$. The last condition then gives $|q_j|^2=\Gamma_j/\hbar$ as well: a barrier that leaks easily also fills the level easily.

Summing the reflections has given the exact transmission probability and its Breit-Wigner form for opaque barriers, and conservation of probability has tied the filling and leakage of the level to the same partial widths. It remains to obtain transmission and reflection from the level equations, find the widths from the stored probability, and compare the two derivations.
